Steady temperature drop across a thermal barrier coating

**Problem**

A flat ceramic coating covers a metal wall. Its thickness is L = 250 µm and its effective thermal conductivity is k = 1 W/(m K). A net heat flux q = 1 MW/m² enters the outer face, passes through the coating and is removed by the cooled wall.

(a) Show that in the steady state the outer face is 250 K hotter than the face on the metal.

(b) The whole coating starts at the temperature of its metal-side face, which is held fixed, and the flux is switched on suddenly. How long does the drop take to reach 99 % of its steady value? Take a heat capacity per volume C = 2.5 MJ/(m³ K).

(c) The coating is slightly transparent to thermal radiation. Estimate how much the drop changes if k does not already include radiative transport.

In (a) and (b) the flux is uniform along the coating, there are no heat sources inside it, and k depends neither on position nor on temperature. The coating is porous, so k is an effective value: the mean flux divided by the mean temperature gradient, taken over a region containing many pores. This requires pores much smaller than L. The steady drop persists as long as the flux does. Whether the ceramic survives mechanically is a separate question.

**Hints**

1. Let x run from the metal side, x = 0, to the hot face, x = L. Heat then flows towards smaller x. Call its positive magnitude q and write an energy balance for a thin slice.

2. In the steady state the slice stores no further heat. What does that say about q at different depths?

3. Fourier's law says that heat flows down the temperature gradient. With the convention of hint 1, decide the sign before integrating.

4. For (b), follow the difference between the final temperature profile and the present one. It obeys the heat equation with no flux at the hot face, so it can be expanded in sine functions.

5. For (c), radiation crossing a given plane was emitted a short distance away. Compare what arrives from the hotter side with what arrives from the colder side.

**Full solution**

*(a) The steady drop*

Consider a slice of area A between x and x + dx. Heat enters through its hotter side at the rate q(x + dx)A and leaves through its colder side at the rate q(x)A. The difference warms the slice:

C A dx ∂T/∂t = A [q(x + dx) − q(x)].

Dividing by A dx and letting dx go to zero gives

C ∂T/∂t = ∂q/∂x.

In the steady state the left side vanishes, so q has the same value at every depth. The flux entering the hot face is therefore also the flux that the cooling must remove. If the cooling cannot remove it, the wall keeps warming and there is no steady state.

Fourier's law for the flux component along +x is J = −k dT/dx. Here heat flows along −x, so J = −q, and the two minus signs cancel:

q = k dT/dx.

Since q and k are constant, the gradient is constant too. Integrating from the metal side, where T = T_cold, gives

T(x) = T_cold + qx/k.

At x = L this becomes

ΔT = T(L) − T(0) = qL/k.

The unit is (W/m²)(m)/(W/(m K)) = K, as it must be. With the given values,

ΔT = (10⁶ W/m²)(250 × 10⁻⁶ m)/(1 W/(m K)) = 250 K,

which is the stated result. The gradient is 1 K/µm, and half of the drop, 125 K, lies across the inner half of the coating.

A numerical heat balance on 200 thin cells, evolved in time until it settles, tests this result without assuming a linear profile. It gives a drop of 250.0000 K, a rise of 125.0000 K at mid-depth, and an outgoing flux of 1.000000 MW/m².

*What the formula says, and what is held fixed*

The result can be written as ΔT = qR, where R = L/k = 2.5 × 10⁻⁴ m² K/W is the thermal resistance for unit area. If k varies with depth, the balance still makes q uniform, and integrating dT = q dx/k(x) gives

ΔT = q ∫₀ᴸ dx/k(x).

The resistances of successive layers add, so a poorly conducting layer takes a large share of the drop in relation to its thickness.

At fixed flux, ΔT is proportional to L and to 1/k. It vanishes for a very thin or very well conducting coating and grows without limit as L increases. That last statement depends on the flux being imposed. In an engine it is closer to the truth to fix the gas temperature T_g and the coolant temperature T_c. Let R_g be the resistance between gas and coating, and R_c the resistance from the metal-side face of the coating to the coolant. The same flux crosses all three resistances, so

T_g − T_c = q(R_g + R + R_c).

Solving for q and multiplying by R gives

ΔT = (T_g − T_c) R/(R_g + R + R_c).

For small R the drop grows in proportion to R. For large R it approaches T_g − T_c while the flux falls towards zero.

This also shows how a coating protects metal. The temperature at the metal-side face is T_c + qR_c. With both outer temperatures, R_g and R_c fixed, a larger R reduces q and so cools the metal. If q itself is held fixed, the metal temperature does not depend on the coating at all: a thicker coating then makes its own outer face hotter. The 250 K is thus the difference between the two faces of the coating. It is not the amount by which the metal would warm if the coating were removed.

*(b) The approach to the steady state*

Inserting q = k ∂T/∂x into the energy balance gives the heat equation,

C ∂T/∂t = k ∂²T/∂x².

Define the deficit u(x,t) as the final temperature minus the present one:

u(x,t) = T_cold + qx/k − T(x,t).

The final profile is linear in x and constant in time, so it contributes nothing to either side of the heat equation, and u obeys the same equation. At x = 0 the temperature is fixed, so u = 0. At x = L both profiles have the gradient q/k, so ∂u/∂x = 0. At t = 0 the coating is at T_cold throughout, so u = qx/k.

The function sin(κx) vanishes at x = 0. Its slope vanishes at x = L if cos(κL) = 0, which selects

κ_m = (m + ½)π/L, with m = 0, 1, 2, …

In the heat equation, each such sine decays as exp(−kκ_m²t/C). These functions form a complete set for the given boundary conditions, so

u(x,t) = Σ a_m sin(κ_m x) exp(−kκ_m²t/C).

To find a_m, multiply the initial condition by sin(κ_m x) and integrate over the coating. Two different sines give zero, because the product is half the difference of two cosines with wave numbers (m − n)π/L and (m + n + 1)π/L, and each integrates to zero. The square of one sine integrates to L/2. Hence

a_m = (2/L)(q/k) ∫₀ᴸ x sin(κ_m x) dx.

Integration by parts gives

∫₀ᴸ x sin(κ_m x) dx = [−x cos(κ_m x)/κ_m + sin(κ_m x)/κ_m²]₀ᴸ = (−1)ᵐ/κ_m²,

since cos(κ_m L) = 0 and sin(κ_m L) = (−1)ᵐ. At the hot face the sine supplies a second factor (−1)ᵐ, and the signs cancel. Dividing u(L,t) by the final drop qL/k leaves

u(L,t)/(qL/k) = Σ [2/(κ_m L)²] exp(−kκ_m²t/C) = Σ {8/[π²(2m + 1)²]} exp[−(2m + 1)²t/τ],

where the slowest time constant is

τ = C/(kκ₀²) = 4L²C/(π²k).

For this coating,

τ = 4(250 × 10⁻⁶ m)²(2.5 × 10⁶ J/(m³ K))/(π² × 1 W/(m K)) = 63.3 ms.

The next term decays nine times as fast, so at late times the first term suffices. A remaining deficit of 1 % means

(8/π²) exp(−t/τ) = 0.01,

t = τ ln[8/(0.01π²)] = 278 ms.

The neglected terms are minute here, because t/τ is about 4.4 and the next exponent is already about −40. The numerical heat balance gives a drop of 247.50 K at this time, which is 99 % of 250 K, and it reproduces the time constant of 63.33 ms.

The time grows as L², since a thicker coating both stores more heat and resists its passage more. The estimate is for the coating alone, with its metal side held at a fixed temperature. A real wall also warms, and this delays the drop as well as the absolute temperatures. If the metal-side face warms at a steady rate r, the whole coating must eventually warm at that rate too. The flux at depth x is then q − Cr(L − x), and integrating it across the coating gives a drop that is CL²r/(2k) below its final value. For r = 200 K/s this is about 16 K. The drop therefore settles fully only when the wall has done so, which can take seconds.

*(c) Heat carried by radiation inside the coating*

Suppose that radiation is absorbed with coefficient β, the same at all wavelengths, and that the material emits according to its local temperature. In a medium of refractive index n, the emission corresponds to the intensity

B(T) = n²σT⁴/π,

where σ is the Stefan–Boltzmann constant. Let μ be the cosine of the angle between a ray and the +x direction. A ray passing x has collected radiation emitted at distances s behind it, at positions x − μs. The contribution from ds carries the weight β exp(−βs) ds, so

I(x,μ) = ∫₀^∞ B(x − μs) β exp(−βs) ds.

If the temperature changes little over the distance 1/β, then B(x − μs) ≈ B(x) − μs dB/dx. The weight integrates to 1, and its mean value of s is 1/β. Therefore

I(x,μ) ≈ B(x) − (μ/β) dB/dx.

The net flux along +x is the sum over directions of μI, with solid angle 2π dμ:

J_rad = 2π ∫₋₁¹ μ I dμ = −(2π/β)(dB/dx) ∫₋₁¹ μ² dμ = −[4π/(3β)] dB/dx.

The term with B alone dropped out because μ is odd. Since dB/dx = (4n²σT³/π) dT/dx,

J_rad = −k_rad dT/dx, with k_rad = 16n²σT³/(3β).

Radiation thus acts as a second conductivity in parallel with k. Both fluxes share the same gradient, so q = (k + k_rad) dT/dx.

For numbers, take T_cold = 1200 K, a rough value for the metal side of a coating in a gas turbine. The hot face is then at 1450 K and the mean temperature is 1325 K. With the rough values n = 2 and β = 3 × 10⁴ m⁻¹,

k_rad = 16 × 4 × (5.67 × 10⁻⁸ W/(m² K⁴))(1325 K)³/(3 × 3 × 10⁴ m⁻¹) = 0.094 W/(m K).

The drop becomes

ΔT ≈ 250 K/(1 + 0.094) ≈ 229 K,

a reduction of about 21 K. Letting k_rad follow the local temperature changes this by 0.3 K, from 228.6 K to 228.9 K.

The expansion in s can be tested by summing the intensity over distance and angle with the full T⁴ law, for a linear temperature profile in an unbounded medium. This gives 0.0940 W/(m K), against 0.0938 W/(m K) from the formula.

The number is still an estimate. The optical thickness βL is 7.5, so the coating is only moderately thick compared with the radiation path of 1/β ≈ 33 µm, and within about that distance of each face the assumption of an unbounded medium fails. The estimate also assumes that the faces are opaque, so that no radiation passes directly between the interior and the surroundings. Pores also scatter light. If scattering is strong and absorption weak, as is common in porous zirconia at the shorter infrared wavelengths, the radiation need not correspond to the local temperature. With a partly transparent hot face, the change in the drop then depends on the surroundings: hot surroundings can make the reduction larger than 21 K, while cold ones can make it smaller. Finally, if k was measured at the working temperature on a similar layer, it may already contain this contribution, which must not then be added again.

*The real case*

The chosen thickness, conductivity and flux lie in the usual range for a porous ceramic coating on an air-cooled turbine blade. They are round, rough values and describe no particular engine. Against a rough long-term limit of 1500 K for the hot face, the calculated 1450 K leaves a margin of 50 K. At fixed flux and fixed metal-side temperature, the gradient of 1 K/µm means that another 50 µm of coating would use up this margin. Extra thickness is therefore not automatically an improvement.

In the model of part (c), with opaque faces and strong absorption, neglecting internal radiation moves the result by 21 K; for a real coating this shows only the possible order of magnitude. Three other effects are smaller for the same numbers:

– Thermal expansion. If L was measured at 300 K and the coating expands freely with a coefficient of 10⁻⁵ K⁻¹, its thickness at a mean temperature of 1325 K is about 1 % larger. This adds 2.6 K.

– The bond to the metal. A rough interface resistance of 10⁻⁸ m² K/W gives a jump of qR = 0.01 K. This describes a sound bond; a gap or a crack parallel to the surface has its own resistance, which must be added separately.

– The atomic scale. With a mean free path of roughly 1 nm for the heat carriers in the solid, the temperature changes by only about 0.001 K between collisions. The ratio of mean free path to thickness is 4 × 10⁻⁶, so a local temperature is well defined and Fourier's law is appropriate at the scale of the whole coating.

The conductivity itself also matters. At fixed flux, a value of k that is 10 % higher lowers the drop by 9 %, since 1/1.1 ≈ 0.91. A drop quoted as 250.0 K would therefore claim more than a rough k can support.

**Variation 1: a conductivity that falls with temperature**

*Question.* Suppose k(T) = k_ref T_ref/T, with k_ref = 1 W/(m K). Find the drop for T_cold = 1200 K when k_ref is quoted (i) at 1325 K and (ii) at 1200 K. Ignore radiation.

*Solution.* The flux is still uniform, but the gradient is not. Fourier's law gives

q dx = k_ref T_ref dT/T.

Integrating across the coating,

qL = k_ref T_ref ln(T_hot/T_cold),

and solving for the drop,

ΔT = T_cold {exp[qL/(k_ref T_ref)] − 1}.

In case (i) the exponent is 250/1325 = 0.1887 and ΔT = 249.2 K. In case (ii) it is 250/1200 = 0.2083 and ΔT = 277.9 K.

The contrast follows from an expansion in s = qL/(k_ref T_ref). Let ΔT₀ = qL/k_ref = sT_ref be the drop for constant conductivity. In case (ii), T_ref = T_cold, so

ΔT = T_ref(s + s²/2 + …) = ΔT₀(1 + s/2 + …),

which is a first-order increase. In case (i), T_ref = T_cold + ΔT₀/2, hence T_cold = T_ref(1 − s/2), and

ΔT = T_ref(1 − s/2)(s + s²/2 + s³/6 + …).

The terms in s² cancel. Those in s³ give 1/6 − 1/4 = −1/12, so

ΔT = ΔT₀(1 − s²/12 + …).

For this law the constant-k formula is therefore accurate to within 1 K here, provided k is taken at the mean temperature. Taking it at the cold face makes the constant-k result 28 K too low, a larger shift than that from radiation. In case (ii) the hot face reaches about 1478 K, and more than half of the 50 K margin is gone.

**Variation 2: a coating on a curved surface**

*Question.* The same coating covers a cylindrical part of a wall whose metal surface has radius a = 5 mm. The flux at the outer surface of the coating is 1 MW/m². What is the drop for constant k and purely radial flow?

*Solution.* In the steady state the same total heat crosses every cylindrical surface, but the area of that surface is proportional to r. With outer radius b = a + L, the inward flux is

q(r) = qb/r.

It grows towards the metal because the heat is squeezed into a smaller area. Since temperature increases outwards, q(r) = k dT/dr, and

ΔT = (qb/k) ∫ₐᵇ dr/r = (qb/k) ln(b/a).

Here b = 5.25 mm and b/a = 1.05, so

ΔT = (10⁶ × 5.25 × 10⁻³/1) ln 1.05 K = 256.1 K.

Curvature adds about 6 K. To see the flat limit, put ε = L/a and use ln(1 + ε) = ε − ε²/2 + …:

ΔT = (qL/k)(1 + ε)(1 − ε/2 + …) = (qL/k)(1 + ε/2 + …).

As a becomes large, ε goes to zero and the flat result returns. Here ε/2 = 0.025, which accounts for the increase of about 2.5 %.

The surface at which the flux is specified matters. If 1 MW/m² is instead the flux at the metal surface, b in front of the logarithm is replaced by a, and

ΔT = (qa/k) ln(b/a) = (qL/k)(1 − ε/2 + …).

The correction then has the opposite sign, because the flux in the rest of the coating is lower than the quoted value. The numerical output below lists the main input values and results.

Table of computed values

```
Heat flux: 1.0 MW/m2
Coating thickness: 250 micrometres
Conductivity: 1.0 W/(m K)
Temperature gradient: 1.0 K/micrometre
Thermal resistance L/k: 2.50e-04 m2 K/W
Temperature drop, formula: 250.0 K
Temperature drop, finite volumes: 250.0000 K
Drop across the inner half, finite volumes: 125.0000 K
Flux leaving cold face, finite volumes: 1.000000 MW/m2
Heat capacity per volume (rough): 2.5 MJ/(m3 K)
Slowest time constant, formula: 63.33 ms
Slowest time constant, finite volumes: 63.33 ms
Time to 99 % of the drop: 278 ms
Drop at that time, finite volumes: 247.50 K
Cold-face temperature (rough): 1200 K
Hot-face temperature: 1450 K
Mean coating temperature: 1325 K
Long-term hot-face limit (rough): 1500 K
Margin below that limit: 50 K
Drop, k ~ 1/T, k quoted at mean T: 249.2 K
Drop, k ~ 1/T, k quoted at cold face: 277.9 K
Refractive index (rough): 2.0
Extinction coefficient (rough): 3.0e+04 1/m
Optical thickness of coating: 7.5 (no unit)
Radiative conductivity, formula: 0.0938 W/(m K)
Radiative conductivity, quadrature: 0.0940 W/(m K)
Drop with radiation, k_rad at mean T: 228.6 K
Drop with radiation, integrated: 228.9 K
Metal radius of curved part (rough): 5.0 mm
Drop on the curved part: 256.1 K
Linear expansion coefficient (rough): 1.0e-05 1/K
Room temperature for cold thickness: 300 K
Added drop from thickness expansion: 2.6 K
Interface resistance (rough): 1.0e-08 m2 K/W
Interface temperature jump: 0.010 K
Carrier mean free path (rough): 1 nm
Mean free path / thickness: 4.0e-06 (no unit)
```
